# Brown-Cook polishing rate from Hertz contact of abrasive spheres: verification in Python

```python
"""Brown-Cook polishing rate: dh/dt = P V (1 - nu^2) / (2 E).

P: nominal pressure, V: sliding speed, E and nu: Young modulus and Poisson
ratio of the polished surface. Spheres of diameter d carry the whole load.
Each removes the groove below the rim of its elastic contact, of section
A = F / (2 E1), with F the load per sphere and E1 = E / (1 - nu^2).
The tests solve the contact problem numerically without assuming Hertz theory.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.special import ellipe, ellipk


# --- Point load on a half-space: shear modulus 1, force 4*pi -------------
x, y, z = sp.symbols("x y z", positive=True)
nu_test = sp.Rational(1, 5)
rho = sp.sqrt(x**2 + y**2 + z**2)
field = [
    x*z/rho**3 - (1 - 2*nu_test)*x/(rho*(rho + z)),
    y*z/rho**3 - (1 - 2*nu_test)*y/(rho*(rho + z)),
    z**2/rho**3 + 2*(1 - nu_test)/rho,
]
axes = (x, y, z)
divergence = sum(sp.diff(c, q) for c, q in zip(field, axes))
point = {x: sp.Rational(3, 10), y: sp.Rational(1, 2), z: sp.Rational(7, 10)}
for component, axis in zip(field, axes):
    laplacian = sum(sp.diff(component, q, 2) for q in axes)
    balance = (1 - 2*nu_test)*laplacian + sp.diff(divergence, axis)
    assert abs(float(balance.subs(point).evalf(25))) < 1e-12
stress_zz = (2*nu_test/(1 - 2*nu_test)*divergence
             + 2*sp.diff(field[2], z))
surface_point = {x: sp.Rational(3, 10), y: sp.Rational(1, 2), z: 0}
assert abs(float(stress_zz.subs(surface_point).evalf(25))) < 1e-12
for i in (0, 1):
    shear = sp.diff(field[2], axes[i]) + sp.diff(field[i], z)
    assert abs(float(shear.subs(surface_point).evalf(25))) < 1e-12
stress_function = sp.lambdify(x, stress_zz.subs({y: 0, z: 1}), "numpy")
total_force = quad(lambda r: 2*np.pi*r*stress_function(r), 0, 200)[0]
# The finite outer radius leaves out a relative force of order 1e-7.
assert abs(total_force/(-4*np.pi) - 1) < 1e-5
# Surface displacement must equal force/(pi*E1*r), E1 = 2G/(1 - nu).
surface_r = np.hypot(0.3, 0.5)
surface_u = float(field[2].subs(surface_point))
kernel_u = 4*np.pi/(np.pi*(2/(1 - float(nu_test)))*surface_r)
assert abs(surface_u/kernel_u - 1) < 1e-12


# --- Numerical contact of a true sphere with an elastic surface ----------
def disc_displacement(r, b):
    """Surface displacement for unit pressure on a disc b, unit E1."""
    m = np.minimum((np.minimum(r, b)/np.maximum(r, b))**2, 1 - 1e-14)
    inside = 4*b/np.pi*ellipe(m)
    outside = 4*r/np.pi*(ellipe(m) - (1 - m)*ellipk(m))
    return np.where(r < b, inside, outside)


# The disc solution is checked against direct summation of point loads.
def disc_by_chords(r, b):
    def ray(angle):
        return (-r*np.cos(angle)
                + np.sqrt(b**2 - (r*np.sin(angle))**2))
    return quad(ray, 0, 2*np.pi)[0]/np.pi


assert abs(disc_displacement(0.6, 1.0)/disc_by_chords(0.6, 1.0) - 1) < 1e-8


def solve_contact(radius, surface_mod, particle_compliance, approach):
    cells = 800
    edges = np.linspace(0, 1.2*np.sqrt(radius*approach), cells + 1)
    step = edges[1]
    mid = 0.5*(edges[1:] + edges[:-1])
    kernel = (disc_displacement(mid[:, None], edges[None, 1:])
              - disc_displacement(mid[:, None], edges[None, :-1]))
    gap = radius - np.sqrt(radius**2 - mid**2)
    compliance = 1/surface_mod + particle_compliance
    active = cells
    for _ in range(60):
        pressure = np.linalg.solve(compliance*kernel[:active, :active],
                                   approach - gap[:active])
        if pressure.min() >= 0:
            break
        active = int(np.argmax(pressure < 0))
    assert pressure.min() >= 0 and active < cells
    load = np.sum(pressure*np.pi*np.diff(edges[:active + 1]**2))
    depth = kernel[:active, :active] @ pressure/surface_mod
    rim_kernel = (disc_displacement(edges[active], edges[1:active + 1])
                  - disc_displacement(edges[active], edges[:active]))
    rim_depth = rim_kernel @ pressure/surface_mod
    groove = 2*step*np.sum(depth - rim_depth)
    from_level = 2*step*np.sum(depth)
    return load, groove, from_level, mid[:active], pressure


contact_ratios = []
level_ratios = []
for radius, surface_mod, particle_compliance, relative_approach in (
        (1.0, 1.0, 0.0, 1e-3), (1.0, 1.0, 1.0, 4e-3),
        (20.0, 3.0, 2.0, 1e-4)):
    approach = relative_approach*radius
    load, groove, from_level, r_mid, pressure = solve_contact(
        radius, surface_mod, particle_compliance, approach)
    reduced = 1/(1/surface_mod + particle_compliance)
    hertz_a = np.sqrt(radius*approach)
    hertz_load = 4*reduced*hertz_a**3/(3*radius)
    assert abs(load/hertz_load - 1) < 0.01
    i = len(r_mid)//2
    hertz_p = (2*hertz_a*reduced/(np.pi*radius)
               * np.sqrt(1 - (r_mid[i]/hertz_a)**2))
    assert abs(pressure[i]/hertz_p - 1) < 0.01
    contact_ratios.append(groove*2*surface_mod/load)
    level_ratios.append(from_level/groove)
# The contact edge is known to about one cell: under 2 percent in area.
assert max(abs(q - 1) for q in contact_ratios) < 0.02
assert max(abs(q/2.5 - 1) for q in level_ratios) < 0.02


# --- Volume swept by a moving parabolic cap of unit depth and radius -----
grid_x, grid_y = np.meshgrid(np.arange(-1.2, 4.2, 0.02),
                             np.arange(-1.2, 1.21, 0.02))


def swept_volume(length):
    removed = np.zeros_like(grid_x)
    for centre in np.linspace(0, length, int(round(length/0.02)) + 1):
        cap = 1 - (grid_x - centre)**2 - grid_y**2
        removed = np.maximum(removed, cap)
    return removed.sum()*0.02**2


swept_section = (swept_volume(3.0) - swept_volume(1.0))/2
assert abs(swept_section/(4/3) - 1) < 0.01

# --- Close-packed layer, lengths in sphere diameters ---------------------
i_index, j_index = np.meshgrid(np.arange(-80, 81), np.arange(-80, 81))
site_x = (i_index + 0.5*j_index).ravel()
site_y = (np.sqrt(3)/2*j_index).ravel()
distance = np.hypot(site_x, site_y)
count_density = np.sum(distance < 60)/(np.pi*60**2)
assert abs(count_density/(2/np.sqrt(3)) - 1) < 0.01
near = (distance > 0.5) & (distance < 60)
site_x, site_y = site_x[near], site_y[near]
offset = 0.1
shifted = np.mean([
    np.sum(1/np.hypot(site_x - offset*np.cos(t), site_y - offset*np.sin(t)))
    for t in np.arange(12)*np.pi/6])
neighbour_shape = (shifted - np.sum(1/np.hypot(site_x, site_y)))/offset**2

# --- Attraction summed over a parabolic gap: unit work, range 0.1 --------
test_radius = 3.0
attraction = quad(lambda r: 2*np.pi*r*np.exp(
    -r**2/(2*test_radius)/0.1)/0.1, 0, 10)[0]
assert abs(attraction/(2*np.pi*test_radius) - 1) < 1e-6

# --- Worked example: silica polished by silica, rough typical inputs -----
young, poisson = 72e9, 0.17
pressure_nominal, speed, diameter = 20e3, 1.0, 100e-9
practical_rate = 200e-9/60
contact_fraction = 0.01
hardness, bond_length = 8e9, 0.16e-9
adhesion_work, attraction_range = 0.010, 0.3e-9
pad_modulus = 100e6
density, molar_mass = 2200.0, 0.06008
plane_modulus = young/(1 - poisson**2)
reduced_modulus = plane_modulus/2


def layer(d, fraction=1.0):
    """Load, contact radius, peak pressure, sag, groove and rate."""
    number = fraction*2/(np.sqrt(3)*d**2)
    load = pressure_nominal/number
    a = (3*load*d/2/(4*reduced_modulus))**(1/3)
    peak = 2*a*reduced_modulus/(np.pi*d/2)
    sag = np.pi*peak*a/(4*plane_modulus)
    section = 4*a*sag/3
    return load, a, peak, sag, section, number*section*speed


load, a, peak, sag, section, chain_rate = layer(diameter)
rate = pressure_nominal*speed*(1 - poisson**2)/(2*young)
for d in (50e-9, 100e-9, 200e-9):
    for fraction in (1.0, contact_fraction):
        assert abs(layer(d, fraction)[5]/rate - 1) < 1e-10
sparse = layer(diameter, contact_fraction)
unit_volume = molar_mass/(density*constants.N_A)
slide_per_unit = unit_volume/section
efficiency = practical_rate/rate
neighbour_ratio = load/(np.pi*plane_modulus*diameter**2)*neighbour_shape
adhesion_force = 2*np.pi*adhesion_work*diameter/2
tabor = (diameter/2*adhesion_work**2
         / (reduced_modulus**2*attraction_range**3))**(1/3)


def pad_depth(force):
    return (3*force/(4*pad_modulus*np.sqrt(diameter/2)))**(2/3)


print("TESTS")
print("groove*2*E1/load, three contacts:",
      " ".join(f"{q:.3f}" for q in contact_ratios))
print("groove from original level / from rim:",
      " ".join(f"{q:.3f}" for q in level_ratios))
print(f"swept section / (depth*radius): {swept_section:.3f}")
print(f"counted spheres per d^2: {count_density:.3f}")
print("INPUTS (rough typical values)")
print(f"Young modulus of silica: {young/1e9:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"nominal pressure: {pressure_nominal/1e3:.0f} kPa"
      f" = {pressure_nominal/constants.psi:.2f} psi")
print(f"sliding speed: {speed:.1f} m/s")
print(f"sphere diameter: {diameter*1e9:.0f} nm")
print("FULL CLOSE-PACKED LAYER")
print(f"plane-strain modulus E1: {plane_modulus/1e9:.2f} GPa")
print(f"reduced modulus E*: {reduced_modulus/1e9:.2f} GPa")
print(f"sphere density: {2/(np.sqrt(3)*diameter**2)*1e-12:.1f} per um^2")
print(f"load per sphere: {load*1e9:.4f} nN")
print(f"contact radius: {a*1e9:.3f} nm")
print(f"approach of the bodies: {a**2/(diameter/2)*1e12:.2f} pm")
print(f"groove depth below rim: {sag*1e12:.2f} pm")
print(f"groove section: {section*1e18:.3e} nm^2")
print(f"removal rate: {rate*1e9:.1f} nm/s = {rate*6e10:.0f} nm/min")
print(f"rate/(pressure*speed): {rate/(pressure_nominal*speed):.3e} 1/Pa")
print("SIZE: d (nm), load (nN), contact radius (nm), rate (nm/s)")
for d in (50e-9, 100e-9, 200e-9):
    row = layer(d)
    print(f"  {d*1e9:.0f}  {row[0]*1e9:.4f}  {row[1]*1e9:.3f}"
          f"  {row[5]*1e9:.1f}")
print("COMPARISON AND NEGLECTED EFFECTS")
print(f"rough practical rate: {practical_rate*6e10:.0f} nm/min")
print(f"implied removal efficiency: {efficiency:.4f}")
print(f"bond length (rough): {bond_length*1e9:.2f} nm")
print(f"groove depth / bond length: {sag/bond_length:.4f}")
print(f"volume per SiO2 unit: {unit_volume*1e27:.4f} nm^3")
print(f"sliding per SiO2 unit, model: {slide_per_unit*1e9:.1f} nm")
print(f"same with efficiency: {slide_per_unit/efficiency*1e6:.2f} um")
print(f"(contact radius / sphere radius)^2: {(2*a/diameter)**2:.2e}")
print(f"neighbour curvature / sphere curvature: {neighbour_ratio:.1e}")
print(f"hardness (rough): {hardness/1e9:.0f} GPa")
print(f"peak pressure, full layer: {peak/1e9:.3f} GPa")
print(f"area fraction in real contact: {contact_fraction:.2f}")
print(f"load per sphere at that fraction: {sparse[0]*1e9:.2f} nN")
print(f"peak pressure at that fraction: {sparse[2]/1e9:.2f} GPa")
print(f"removal rate at that fraction: {sparse[5]*1e9:.1f} nm/s")
print(f"work of adhesion (rough): {adhesion_work*1e3:.0f} mJ/m^2")
print(f"Tabor parameter (range {attraction_range*1e9:.1f} nm): {tabor:.3f}")
print(f"adhesion force: {adhesion_force*1e9:.2f} nN")
print(f"adhesion / load, full layer: {adhesion_force/load:.1f}")
print("adhesion / load at 1% contact, d = 50, 100, 200 nm:",
      " ".join(f"{np.pi*adhesion_work*d/layer(d, contact_fraction)[0]:.3f}"
               for d in (50e-9, 100e-9, 200e-9)))
print(f"pad plane-strain modulus (rough): {pad_modulus/1e6:.0f} MPa")
print(f"pad indentation, full layer: {pad_depth(load)*1e9:.2f} nm")
print(f"pad indentation at 1% contact: {pad_depth(sparse[0])*1e9:.1f} nm")

# The stated regime: elastic, stiff adhesive contact, pad held off.
assert sparse[2] < hardness and tabor < 0.1
assert pad_depth(sparse[0]) < 0.2*diameter
print("PASS")
```

It prints:

```
TESTS
groove*2*E1/load, three contacts: 1.002 0.999 1.001
groove from original level / from rim: 2.496 2.503 2.497
swept section / (depth*radius): 1.333
counted spheres per d^2: 1.154
INPUTS (rough typical values)
Young modulus of silica: 72 GPa
Poisson ratio: 0.17
nominal pressure: 20 kPa = 2.90 psi
sliding speed: 1.0 m/s
sphere diameter: 100 nm
FULL CLOSE-PACKED LAYER
plane-strain modulus E1: 74.14 GPa
reduced modulus E*: 37.07 GPa
sphere density: 115.5 per um^2
load per sphere: 0.1732 nN
contact radius: 0.560 nm
approach of the bodies: 6.26 pm
groove depth below rim: 1.57 pm
groove section: 1.168e-03 nm^2
removal rate: 134.9 nm/s = 8092 nm/min
rate/(pressure*speed): 6.744e-12 1/Pa
SIZE: d (nm), load (nN), contact radius (nm), rate (nm/s)
  50  0.0433  0.280  134.9
  100  0.1732  0.560  134.9
  200  0.6928  1.119  134.9
COMPARISON AND NEGLECTED EFFECTS
rough practical rate: 200 nm/min
implied removal efficiency: 0.0247
bond length (rough): 0.16 nm
groove depth / bond length: 0.0098
volume per SiO2 unit: 0.0453 nm^3
sliding per SiO2 unit, model: 38.8 nm
same with efficiency: 1.57 um
(contact radius / sphere radius)^2: 1.25e-04
neighbour curvature / sphere curvature: 2.0e-07
hardness (rough): 8 GPa
peak pressure, full layer: 0.264 GPa
area fraction in real contact: 0.01
load per sphere at that fraction: 17.32 nN
peak pressure at that fraction: 1.23 GPa
removal rate at that fraction: 134.9 nm/s
work of adhesion (rough): 10 mJ/m^2
Tabor parameter (range 0.3 nm): 0.051
adhesion force: 3.14 nN
adhesion / load, full layer: 18.1
adhesion / load at 1% contact, d = 50, 100, 200 nm: 0.363 0.181 0.091
pad plane-strain modulus (rough): 100 MPa
pad indentation, full layer: 0.32 nm
pad indentation at 1% contact: 7.0 nm
PASS
```
